**Field and poling time of ferroelectric spheres in a conducting matrix**

After a voltage step $E$, the field in a sphere moves from $3\varepsilon_mE/K_\varepsilon$ to $3\sigma_mE/K_\sigma$ with time constant $K_\varepsilon/K_\sigma$, where $K_x=(1-\phi)x_i+(2+\phi)x_m$. Here $\varepsilon$ is permittivity, $\sigma$ conductivity and $\phi$ the volume fraction of spheres; $i$ denotes the sphere and $m$ the matrix. The program solves current continuity in a concentric cell by radial finite elements, without using the derived sphere formulas. It asserts agreement for the transient with a growing polarization, the steady leakage, the pole field, the conductivity threshold, the poling time, the case without conduction and the removal of the voltage. It also asserts that a tenfold matrix permittivity changes the initial field but not the final one. For the rough ceramic–epoxy example, raising the matrix conductivity from 1e-14 to 1e-12 S/cm lifts the final inner field from 0.98 to 30 kV/cm and allows poling in 618 s. The closing lines estimate effects outside the model, including matrix stress, heating, a close neighbour and carrier supply. The matrix stress and the hopping enhancement are for a sphere without close neighbours; in a narrow gap between spheres lined up along the field both are larger, and the initial field can exceed the breakdown strength. The neighbour estimate is for a sphere lined up along the field and leaves out the effect of the two spheres on each other. The carrier density is a lower bound, which must be clearly exceeded for poling to finish.

## Check in Python

```python
"""Field and poling of ferroelectric spheres in a weakly conducting matrix.

Result under test: after a voltage step the field in a sphere goes from
  E_cap = 3 eps_m E / K_eps   to   E_dc = 3 sig_m E / K_sig,
  K_x = (1-phi) x_i + (2+phi) x_m,   tau = K_eps / K_sig,
and poling at a sharp coercive field Ec takes
  tau ln((E_dc-E_cap)/(E_dc-Ec)) + (1-phi) Ps / (K_sig (E_dc-Ec)).
Symbols: i = sphere, m = matrix, eps = absolute permittivity,
sig = conductivity, phi = volume fraction, E = mean applied field,
Ps = final polarization. Internal units are SI; sphere radius = 1 in the
finite-element problem, which is scale free.
The check solves div(sig E + d(eps E + P)/dt) = 0 in a concentric cell,
with potential u(r) cos(theta), by linear finite elements in r.
"""
import numpy as np
from scipy.constants import epsilon_0, e, k as k_B

KV_CM = 1e5       # V/m
S_CM = 100.0      # S/m
UC_CM2 = 0.01     # C/m2

# Rough inputs for lead zirconate titanate spheres in epoxy
rel_i, rel_m = 1000.0, 5.0
eps_i, eps_m = rel_i * epsilon_0, rel_m * epsilon_0
sig_i = 1e-12 * S_CM
sig_plain, sig_doped = 1e-14 * S_CM, 1e-12 * S_CM
E_app, E_c = 30 * KV_CM, 15 * KV_CM
P_s, phi, temperature = 30 * UC_CM2, 0.10, 373.0
R_cell = phi ** (-1 / 3)


# ---------- derived formulas ----------
def K(x_i, x_m):
    return (1 - phi) * x_i + (2 + phi) * x_m


def response(s_m, e_m=eps_m, s_i=sig_i):
    k_eps, k_sig = K(eps_i, e_m), K(s_i, s_m)
    return 3 * e_m * E_app / k_eps, 3 * s_m * E_app / k_sig, k_eps / k_sig


def poling_time(s_m, coercive=E_c, s_i=sig_i):
    cap, dc, tau = response(s_m, s_i=s_i)
    if dc <= coercive:
        return np.inf, np.inf
    rise = tau * np.log((dc - cap) / (dc - coercive))
    supply = (1 - phi) * P_s / (K(s_i, s_m) * (dc - coercive))
    return rise, supply


def pole_field(E_in):
    return (3 * E_app - (2 + phi) * E_in) / (1 - phi)


def leakage(s_m, E_in):
    return s_m * (E_app - phi * E_in) + phi * sig_i * E_in


# ---------- independent finite-element solution ----------
def make_mesh(n_out):
    n_in = n_out // 4
    r = np.concatenate([np.linspace(0, 1, n_in + 1),
                        np.linspace(1, R_cell, n_out + 1)[1:]])
    return r, n_in


def stiffness(mesh, x_i, x_m):
    r, surf = mesh
    A = np.zeros((len(r), len(r)))
    for j in range(len(r) - 1):
        a, b = r[j], r[j + 1]
        h = b - a
        x = x_i if j < surf else x_m
        radial = (b**3 - a**3) / (3 * h * h)
        A[j:j+2, j:j+2] += x * (radial * np.array([[1, -1], [-1, 1]])
                                + h / 3 * np.array([[2, 1], [1, 2]]))
    return A


def polarization_load(mesh):
    """Integral of a unit uniform polarization against grad(test)."""
    r, surf = mesh
    f = np.zeros(len(r))
    for j in range(surf):
        a, b = r[j], r[j + 1]
        h = b - a
        cube, square = (b**3 - a**3) / 3, (b**2 - a**2) / 2
        f[j] += (-cube + 2 * (b * square - cube)) / h
        f[j + 1] += (cube + 2 * (cube - a * square)) / h
    return f


inner = slice(1, -1)


def static_potential(A, field, source=None):
    u = np.zeros(len(A))
    u[-1] = -field * R_cell
    rhs = -A[inner, -1] * u[-1]
    if source is not None:
        rhs = rhs + source[inner]
    u[inner] = np.linalg.solve(A[inner, inner], rhs)
    return u


def transient(mesh, e_m, s_m, P_end, t_p, dt, steps):
    """Sphere field for prescribed P(t) = P_end (1 - exp(-t/t_p))."""
    Ae, As = stiffness(mesh, eps_i, e_m), stiffness(mesh, sig_i, s_m)
    load, surf = polarization_load(mesh), mesh[1]
    M, B = Ae / dt + As / 2, Ae / dt - As / 2
    M_inv = np.linalg.inv(M[inner, inner])
    u = static_potential(Ae, E_app)
    out = [-u[surf]]
    P = P_end * (1 - np.exp(-dt * np.arange(steps + 1) / t_p))
    for n in range(steps):
        rhs = B @ u + load * (P[n + 1] - P[n]) / dt
        u[inner] = M_inv @ (rhs[inner] - M[inner, -1] * u[-1])
        out.append(-u[surf])
    return np.array(out)


def pole_fem(mesh, s_m, dt, t_max):
    """P grows steeply once the sphere field exceeds E_c, up to P_s."""
    Ae, As = stiffness(mesh, eps_i, eps_m), stiffness(mesh, sig_i, s_m)
    load, surf = polarization_load(mesh), mesh[1]
    g = P_s / (0.1 * E_c)
    free = Ae / dt + As
    switching = free.copy()
    switching[:, surf] += g * load
    inv_free = np.linalg.inv(free[inner, inner])
    inv_switch = np.linalg.inv(switching[inner, inner])
    u, P, t = static_potential(Ae, E_app), 0.0, 0.0
    while t < t_max and P < P_s:
        b = (Ae @ u / dt)[inner] - free[inner, -1] * u[-1]
        new = inv_free @ b
        if -new[surf - 1] > E_c:
            new = inv_switch @ (b - g * E_c * load[inner])
            P += dt * g * (-new[surf - 1] - E_c)
        u[inner] = new
        t += dt
    return u, P, t


def relax(mesh, u, s_m, dt, steps):
    """Fixed voltage and fixed polarization."""
    Ae, As = stiffness(mesh, eps_i, eps_m), stiffness(mesh, sig_i, s_m)
    M = Ae / dt + As
    M_inv = np.linalg.inv(M[inner, inner])
    u = u.copy()
    for _ in range(steps):
        u[inner] = M_inv @ ((Ae @ u / dt)[inner] - M[inner, -1] * u[-1])
    return u


mesh = make_mesh(100)
surf = mesh[1]
Ae = stiffness(mesh, eps_i, eps_m)
load = polarization_load(mesh)

# Mesh convergence of the instantaneous field
cap, dc, tau = response(sig_doped)
mesh_error = []
for n in (50, 100):
    m = make_mesh(n)
    u = static_potential(stiffness(m, eps_i, eps_m), E_app)
    mesh_error.append(abs(-u[m[1]] / cap - 1))
assert mesh_error[1] < 1e-3 and mesh_error[1] < mesh_error[0] / 3

# Transient with a growing polarization, for rising and falling fields
transient_error = 0.0
for ratio in (0.002, 0.3, 3.0):
    s_m = ratio * sig_i
    c0, d0, t0 = response(s_m)
    P_end, t_p, dt, steps = 0.01, 1.5 * t0, t0 / 50, 400
    t = dt * np.arange(steps + 1)
    memory = (P_end / t_p * (np.exp(-t / t_p) - np.exp(-t / t0))
              / (1 / t0 - 1 / t_p))
    formula = (d0 + (c0 - d0) * np.exp(-t / t0)
               - (1 - phi) / K(eps_i, eps_m) * memory)
    numeric = transient(mesh, eps_m, s_m, P_end, t_p, dt, steps)
    err = np.max(np.abs(numeric - formula)) / np.max(np.abs(formula))
    transient_error = max(transient_error, err)
    plain = transient(mesh, eps_m, s_m, 0.0, 1.0, dt, steps)
    assert (plain[-1] > plain[0]) == (s_m / eps_m > sig_i / eps_i)
assert transient_error < 2e-3

# Tenfold matrix permittivity: the start changes, the end does not
s_m = 0.3 * sig_i
ends, starts = [], []
for e_m in (eps_m, 10 * eps_m):
    t0 = response(s_m, e_m)[2]
    run = transient(mesh, e_m, s_m, 0.0, 1.0, t0 / 50, 750)
    starts.append(run[0])
    ends.append(run[-1])
assert starts[1] / starts[0] > 5
assert abs(ends[1] / ends[0] - 1) < 1e-4

# Steady leakage and matrix field at the pole
u = static_potential(stiffness(mesh, sig_i, s_m), E_app)
J_num = -(stiffness(mesh, sig_i, s_m) @ u)[-1] / R_cell**2
assert abs(J_num / leakage(s_m, response(s_m)[1]) - 1) < 1e-3
u = static_potential(Ae, E_app)
h = mesh[0][surf + 1] - mesh[0][surf]
slope = (-3 * u[surf] + 4 * u[surf + 1] - u[surf + 2]) / (2 * h)
assert abs(-slope / pole_field(cap) - 1) < 1e-2

# No conduction: required applied field and depolarizing field
E_start = E_c * K(eps_i, eps_m) / (3 * eps_m)
E_finish = E_start + (1 - phi) * P_s / (3 * eps_m)
E_depol = -(1 - phi) * P_s / K(eps_i, eps_m)
u = static_potential(Ae, 0.0, load * P_s)
assert abs(-u[surf] / E_depol - 1) < 1e-3
u = static_potential(Ae, E_finish, load * P_s)
assert abs(-u[surf] - E_c) < 1e-3 * abs(E_depol)

# Conductivity threshold for switching
critical = (1 - phi) * E_c / (3 * E_app - (2 + phi) * E_c)
assert pole_fem(mesh, 0.95 * critical * sig_i, 1.0, 2000)[1] == 0
assert pole_fem(mesh, 1.05 * critical * sig_i, 1.0, 2000)[1] > 0

# Poling time, then hold, then removal of the voltage
rise, supply = poling_time(sig_doped)
dt = 0.5
u, P_num, t_num = pole_fem(mesh, sig_doped, dt, 5000)
assert P_num >= P_s and abs(t_num / (rise + supply) - 1) < 0.01
u = relax(mesh, u, sig_doped, dt, int(12 * tau / dt))
assert abs(-u[surf] / dc - 1) < 1e-3
u = u + static_potential(Ae, -E_app)
after = -u[surf]
assert abs(after / (dc - cap) - 1) < 1e-3
n_tau = int(round(tau / dt))
u = relax(mesh, u, sig_doped, dt, n_tau)
later = -u[surf]
# first-order time stepping has an error near dt/(2 tau), about 1 percent
assert abs(later / ((dc - cap) * np.exp(-n_tau * dt / tau)) - 1) < 0.02

# ---------- sizes of neglected effects ----------
strength = 200 * KV_CM          # rough epoxy breakdown strength
thickness, k_heat = 1e-3, 0.3   # m, W/(m K), rough
radius, hop = 5e-6, 2e-9        # m, chosen
J = leakage(sig_doped, dc)
heating = J * E_app * thickness**2 / (8 * k_heat)
A_plateau = (E_app - phi * E_c) / (1 - phi)
extra = 2 * (A_plateau - E_c) / 2.5**3
surplus = 3 * sig_doped * A_plateau - (sig_i + 2 * sig_doped) * E_c
neighbour = 3 * sig_doped * extra / surplus
x_hop = e * pole_field(cap) * hop / (2 * k_B * temperature)
hopping = np.sinh(x_hop) / x_hop - 1
diffusion = k_B * temperature / (e * E_c * radius)
carriers = 3 * phi * P_s / (4 * radius * (1 - phi) * e)
charge = P_s + eps_i * dc - eps_m * pole_field(dc)

# ---------- output ----------
print(f"relative permittivity sphere, matrix: {rel_i:.0f}, {rel_m:.0f}")
print(f"sphere conductivity: {sig_i/S_CM:.1e} S/cm")
print(f"applied field: {E_app/KV_CM:.1f} kV/cm")
print(f"coercive field: {E_c/KV_CM:.1f} kV/cm")
print(f"final polarization: {P_s/UC_CM2:.1f} uC/cm2")
print(f"volume fraction: {phi:.2f}; temperature: {temperature:.0f} K")
print(f"initial sphere field: {cap/KV_CM:.3f} kV/cm")
print("matrix S/cm | final kV/cm | tau s | poling s | leak nA/cm2")
for s in (1e-14, 1e-13, 3e-13, 1e-12, 3e-12, 1e-11):
    _, d, t0 = response(s * S_CM)
    total = sum(poling_time(s * S_CM))
    label = f"{total:.0f}" if np.isfinite(total) else "never"
    leak = leakage(s * S_CM, d) * 1e5
    print(f"{s:.0e} | {d/KV_CM:.2f} | {t0:.1f} | {label} | {leak:.2f}")
print(f"upper limit of final field: {3*E_app/(2+phi)/KV_CM:.1f} kV/cm")
print(f"critical conductivity ratio matrix/sphere: {critical:.3f}")
print(f"ratio above which the field rises: {eps_m/eps_i:.4f}")
print(f"doped: time to reach coercive field: {rise:.1f} s")
print(f"doped: time to supply charge: {supply:.0f} s")
print(f"doped: total poling time, formula: {rise+supply:.0f} s")
print(f"doped: total poling time, finite elements: {t_num:.0f} s")
c10, d10, t10 = response(sig_plain, 10 * eps_m)
print(f"plain matrix, 10x permittivity: initial {c10/KV_CM:.2f} kV/cm")
print(f"plain matrix, 10x permittivity: final {d10/KV_CM:.2f} kV/cm")
print(f"no conduction, field to start poling: {E_start/KV_CM:.0f} kV/cm")
print(f"no conduction, field to finish: {E_finish/1e8:.1f} MV/cm")
print(f"uncompensated depolarizing field: {E_depol/KV_CM:.0f} kV/cm")
print(f"interface charge at pole, doped: {charge/UC_CM2:.1f} uC/cm2")
print(f"sphere field just after removal: {after/KV_CM:.2f} kV/cm")
print(f"sphere field one tau later: {later/KV_CM:.2f} kV/cm")
print(f"mesh error of initial field, 50 cells: {mesh_error[0]:.1e}")
print(f"mesh error of initial field, 100 cells: {mesh_error[1]:.1e}")
print(f"largest transient error (relative): {transient_error:.1e}")
print("Neglected effects, doped case:")
print(f"matrix field at pole, start: {pole_field(cap)/KV_CM:.1f} kV/cm")
print(f"matrix field at pole, switching: {pole_field(E_c)/KV_CM:.1f} kV/cm")
print(f"rough epoxy strength (input): {strength/KV_CM:.0f} kV/cm")
print(f"start pole field / strength: {pole_field(cap)/strength:.2f}")
print(f"Joule heating of {thickness*1e3:.0f} mm sheet: {heating:.1e} K")
print(f"poling time if Ec = 20 kV/cm: "
      f"{sum(poling_time(sig_doped, 20*KV_CM)):.0f} s")
print(f"poling time if sphere conducts 3x: "
      f"{sum(poling_time(sig_doped, s_i=3*sig_i)):.0f} s")
print(f"axial neighbour at 2.5 radii, current: +{100*neighbour:.0f} %")
print(f"hopping enhancement, {hop*1e9:.0f} nm hops: {100*hopping:.1f} %")
print(f"thermal voltage / (Ec x {radius*1e6:.0f} um): {100*diffusion:.2f} %")
print(f"lower bound on carriers without resupply: {carriers/1e6:.1e} cm^-3")
print("verified")
```

Running it gives:

```
relative permittivity sphere, matrix: 1000, 5
sphere conductivity: 1.0e-12 S/cm
applied field: 30.0 kV/cm
coercive field: 15.0 kV/cm
final polarization: 30.0 uC/cm2
volume fraction: 0.10; temperature: 373 K
initial sphere field: 0.494 kV/cm
matrix S/cm | final kV/cm | tau s | poling s | leak nA/cm2
1e-14 | 0.98 | 87.5 | never | 0.40
1e-13 | 8.11 | 72.6 | never | 3.73
3e-13 | 17.65 | 52.7 | 6765 | 10.24
1e-12 | 30.00 | 26.9 | 618 | 30.00
3e-12 | 37.50 | 11.2 | 172 | 82.50
1e-11 | 41.10 | 3.7 | 49 | 263.01
upper limit of final field: 42.9 kV/cm
critical conductivity ratio matrix/sphere: 0.231
ratio above which the field rises: 0.0050
doped: time to reach coercive field: 18.2 s
doped: time to supply charge: 600 s
doped: total poling time, formula: 618 s
doped: total poling time, finite elements: 618 s
plain matrix, 10x permittivity: initial 4.48 kV/cm
plain matrix, 10x permittivity: final 0.98 kV/cm
no conduction, field to start poling: 910 kV/cm
no conduction, field to finish: 21.2 MV/cm
uncompensated depolarizing field: -335 kV/cm
interface charge at pole, doped: 32.6 uC/cm2
sphere field just after removal: 29.51 kV/cm
sphere field one tau later: 10.90 kV/cm
mesh error of initial field, 50 cells: 1.1e-04
mesh error of initial field, 100 cells: 2.8e-05
largest transient error (relative): 4.1e-05
Neglected effects, doped case:
matrix field at pole, start: 98.8 kV/cm
matrix field at pole, switching: 65.0 kV/cm
rough epoxy strength (input): 200 kV/cm
start pole field / strength: 0.49
Joule heating of 1 mm sheet: 3.8e-04 K
poling time if Ec = 20 kV/cm: 929 s
poling time if sphere conducts 3x: 1527 s
axial neighbour at 2.5 radii, current: +13 %
hopping enhancement, 2 nm hops: 1.6 %
thermal voltage / (Ec x 5 um): 0.43 %
lower bound on carriers without resupply: 3.1e+16 cm^-3
verified
```
